Folding the split-off band into the light holes

Along [001], the coupling between the light-hole and split-off bands of a cubic semiconductor bends the light-hole band away from its parabola. For small wavevector the light-hole energy is (γ1 + 2γ2)ε − 8γ2²ε²/Δ + ..., where ε = ħ²k²/2m0 and Δ is the spin-orbit splitting. The derivation below starts from the six valence states, reduces them to a two-by-two block, folds the split-off state into the light hole, and finds the range of k in which the resulting series converges.

1. Premises and conventions

Energies are hole energies: E is counted downwards from the valence-band top at k = 0, so a positive E lies below the top. The free-electron mass is m0, and the wavevector is k = (0, 0, k).

Premise A. Without spin-orbit coupling the valence top consists of three degenerate orbitals X, Y, Z, which transform like x, y, z. All other bands have been folded into this triplet up to order k². The hole-energy matrix K then has the elements

K_XX = (ħ²/2m0) [(γ1 + 4γ2)kx² + (γ1 − 2γ2)(ky² + kz²)]
K_XY = (ħ²/2m0) 6γ3 kx ky

and those obtained by cyclic exchange of x, y, z. The Luttinger parameters γ1, γ2, γ3 are dimensionless, and γ2 > 0. Terms linear in k are left out.

Premise B. Spin-orbit coupling is independent of k and acts within the triplet. In electron energy it is (Δ/3) L·σ with Δ > 0. Here σ is the vector of Pauli matrices, and L is the dimensionless angular momentum of a p triplet, with

Lz X = iY, Lz Y = −iX, Lz Z = 0

and cyclic relations for Lx and Ly.

The operator L·σ has the eigenvalue 1 for total angular momentum j = 3/2 and −2 for j = 1/2. Reversing the sign to obtain hole energies, and placing the zero at the j = 3/2 level, gives

W = (Δ/3)(1 − L·σ).

The j = 3/2 states thus start at E = 0 and the j = 1/2 states at E = Δ.

2. The orbital energies along [001]

With kx = ky = 0 every off-diagonal element of K vanishes. The diagonal elements become

X and Y: (γ1 − 2γ2)ε
Z: (γ1 + 4γ2)ε.

The orbital Z, which points along k, is separated from X and Y by 6γ2ε. This orbital splitting competes with Δ.

3. Sorting the six states

Since X and Y have equal energies, K commutes with Lz. The operator L·σ commutes with Jz = Lz + σz/2. The sum K + W therefore conserves Jz, and states with different eigenvalues mj do not mix.

The value mj = 3/2 occurs once, in the state

h = (X + iY)↑/√2.

The value mj = 1/2 occurs twice, in the states

u1 = Z↑
u2 = (X + iY)↓/√2.

The matrix K + W depends on k through k², so time reversal maps each of these states onto a partner with opposite mj and the same energy. Three states thus represent all six.

The state h has L·σ = 1, hence W = 0, and its energy is

E_hh = (γ1 − 2γ2)ε.

This is the heavy-hole band. It has no coupling to the split-off states in this direction.

4. Spin-orbit coupling in the mj = 1/2 pair

Write L·σ = Lzσz + L₊σ₋ + L₋σ₊, with L± = Lx ± iLy and σ± = (σx ± iσy)/2. The cyclic relations give Lx Z = −iY and Ly Z = iX, so

L₊ Z = −iY + i(iX) = −(X + iY).

Acting on u1, the term Lzσz gives zero and L₊σ₋ gives −(X + iY)↓ = −√2 u2. Acting on u2, the term Lzσz gives −u2. The remaining off-diagonal element follows from hermiticity. In the order u1, u2:

L·σ = [ 0, −√2 ; −√2, −1 ]
W = (Δ/3) [ 1, √2 ; √2, 2 ].

A semicolon separates the rows. The normalised eigenvectors of W are

l = √(2/3) u1 − √(1/3) u2, with W = 0
s = √(1/3) u1 + √(2/3) u2, with W = Δ.

At k = 0 these are the light-hole and split-off states.

5. The two-by-two block

In the pair u1, u2 the orbital matrix is diagonal, with elements (γ1 + 4γ2)ε and (γ1 − 2γ2)ε. Its elements between l and s are weighted sums of these two energies:

K_ll = (2/3)(γ1 + 4γ2)ε + (1/3)(γ1 − 2γ2)ε = (γ1 + 2γ2)ε
K_ss = (1/3)(γ1 + 4γ2)ε + (2/3)(γ1 − 2γ2)ε = γ1ε
K_ls = (√2/3)[(γ1 + 4γ2)ε − (γ1 − 2γ2)ε] = 2√2 γ2ε.

Adding W gives the block

H = [ (γ1 + 2γ2)ε, 2√2 γ2ε ; 2√2 γ2ε, Δ + γ1ε ].

Reversing the sign of s would reverse the sign of the coupling. The energies depend on its square, so they would not change.

6. Folding by partitioning

Divide the states into a set A that is kept and a set B that is eliminated. With amplitudes a and b, the eigenvalue equation reads

H_AA a + H_AB b = E a
H_BA a + H_BB b = E b.

If E is not an eigenvalue of H_BB, the second line gives b = (E − H_BB)⁻¹ H_BA a. Inserting this into the first line gives

[H_AA + H_AB (E − H_BB)⁻¹ H_BA] a = E a.

At k = 0 the heavy and light holes are degenerate, so both belong to A, while s belongs to B. The heavy hole has no matrix element with l or s, which leaves one scalar equation for the light hole:

E = (γ1 + 2γ2)ε + 8γ2²ε²/(E − Δ − γ1ε).

The denominator cannot vanish for ε > 0. If E equalled Δ + γ1ε, the second line would force a = 0, and the first line would then force b = 0.

No approximation has been made in this elimination. The price is that the unknown E appears on both sides.

7. Expansion for small ε

Remove the common term γ1ε and measure energies in units of Δ:

x = γ2ε/Δ
e = (E − γ1ε)/Δ.

The folded equation becomes

e = 2x − 8x²/(1 − e).

The light-hole root is the one with e = 0 at x = 0. To first order e = 2x, so 1/(1 − e) = 1 + 2x + O(x²). Inserting this gives

e = 2x − 8x² − 16x³ + O(x⁴).

Restoring the units:

E_lh = (γ1 + 2γ2)ε − 8γ2²ε²/Δ − 16γ2³ε³/Δ² + O(ε⁴).

The second term is the folded split-off band. It is negative because the state s lies at higher hole energy and pushes the light hole towards the valence top. Since ε is proportional to k², this term is a k⁴ correction with a coefficient proportional to 1/Δ.

The sign of the error made by stopping at second order also follows. Subtracting 2x − 8x² from the folded equation gives

e − (2x − 8x²) = −8x²e/(1 − e).

For 0 < x < 1/4 the two eigenvalues have the positive product 2x − 8x² and the positive sum 1 + 2x, so both are positive. The lower one cannot exceed the diagonal element 2x, which is below 1/2. The right-hand side is therefore negative, and the second-order formula overestimates the light-hole energy in this range.

8. The closed form and the range of the series

Multiplying the folded equation by 1 − e gives the quadratic equation

(2x − e)(1 − e) = 8x².

Its roots are

e± = [1 + 2x ± r]/2, with r = √(1 − 4x + 36x²).

In the original quantities:

E± = γ1ε + [Δ + 2γ2ε ± √(Δ² − 4γ2εΔ + 36γ2²ε²)]/2.

The polynomial under the root has no real zero, so the two branches never meet for real k. The lower sign is the light hole at every ε, and the upper sign is the split-off band.

The complex zeros of r² are x = (1 ± 2√2 i)/18. Both have the modulus √(1 + 8)/18 = 1/6. They are branch points of e₋ and its singularities nearest to x = 0, so the power series converges for x < 1/6 and diverges for x > 1/6. The boundary is

6γ2ε = Δ.

The series thus stops converging where the orbital splitting of section 2 reaches the spin-orbit splitting. Beyond this point the series cannot be used, but the folded equation of section 6 and the equivalent two-by-two block still give the energy.

9. The limit ε ≫ Δ

For large x the square root expands as

r = 6x √(1 − 1/(9x) + 1/(36x²)) = 6x − 1/3 + O(1/x).

Inserting this into e± and restoring the units gives

E₋ → (γ1 − 2γ2)ε + 2Δ/3
E₊ → (γ1 + 4γ2)ε + Δ/3.

The slopes are the orbital energies of section 2: the light-hole branch turns into u2, and the split-off branch turns into u1. The light-hole branch then runs parallel to the heavy-hole band when plotted against ε, at a distance 2Δ/3. This limit belongs to the model of premises A and B, in which terms beyond k² are absent from K.

10. Slope, velocity mass and admixture

The group velocity in hole energy is v = (1/ħ) dE/dk = (ħk/m0) dE/dε. Define the velocity mass as m_v = ħk/v. Then

m_v = m0/(dE/dε).

Differentiating the light-hole branch gives

dE₋/dε = γ1 + γ2 [1 − (18x − 1)/r].

At x = 0 this equals γ1 + 2γ2, and for large x it tends to γ1 − 2γ2. Its derivative with respect to x is −16γ2/r³, which is negative, so the slope falls steadily between these limits. If γ1 > 2γ2, the slope stays positive and the velocity mass rises steadily from m0/(γ1 + 2γ2) to m0/(γ1 − 2γ2). The slope passes the midpoint γ1 at x = 1/9, where 18x − 1 = r.

The elimination step also supplies the split-off admixture. The amplitude ratio is b/a = −2√2 x/(1 − e), so the weight of s in the light hole is

w = 8x²/[(1 − e)² + 8x²].

For small x this begins as 8x².

11. Numerical illustration: a model of cubic GaN

Take a model crystal of the cubic GaN kind with the assumed parameters γ1 = 2.7, γ2 = 0.8 and Δ = 15 meV. The results below belong to this model. Choose k = 0.2 nm⁻¹ along [001].

The energy scale is ε = 1.52 meV, and the expansion parameter is x = 0.0813. This lies below 1/6, so the series converges. The successive light-hole energies are

parabola: 6.55 meV
with the second-order term: 5.76 meV
with the third-order term: 5.63 meV
root of the two-by-two block: 5.67 meV.

The second-order value lies above the root, as derived in section 7, and the third-order term reduces the size of the error. The split-off weight in the light hole is w = 6.2 %.

The velocity mass changes from 0.233 m0 at k = 0 to 0.321 m0 at the chosen k. A constant light-hole mass would therefore overestimate the group velocity at this k by a factor of 1.38.

The convergence limit 6γ2ε = Δ is reached at k = 0.286 nm⁻¹, where the light-hole energy is 9.78 meV. At 300 K the thermal energy kBT is 25.9 meV, which is larger. Because γ1 > 2γ2 here, the light-hole energy rises with k, so a light hole of energy kBT lies beyond the range of the series. For such a hole in this model, the two-by-two block gives the energy:

E_lh = γ1ε + [Δ + 2γ2ε − √(Δ² − 4γ2εΔ + 36γ2²ε²)]/2.